# Why a photoluminescence intensity ratio is not automatically internal quantum efficiency

## Question

I want to compare two n-doped GaAs/AlGaAs quantum wells by photoluminescence. My plan is to divide the integrated intensity at 300 K by that at 10 K and to call the result the internal quantum efficiency at 300 K.

Suppose the ratio is 8.1% for well 1 and 5.4% for well 2. Suppose also that the intensity of well 1 hardly changes between 10 and 20 K, and that at 10 K it is proportional to the pump power. I would take these two facts as evidence that nonradiative loss is frozen out in the cold. May I then read the ratios as efficiencies and conclude that well 1 is better? If not, is there a definite rate model in which the conclusion fails?

## Answer

No. The ratio compares two efficiencies, and neither the plateau nor the linear power law shows that the cold one is unity. The model below reproduces your numbers, and in it well 1 is the worse well at 300 K.

### What the ratio measures

Let $\eta(T)$ be the internal quantum efficiency: the number of photons generated in the well per electron-hole pair created there. Let $a$ be the rate at which the pump creates pairs, and $c$ the fraction of generated photons that is detected. In steady state the detected photon rate is $I=c\,a\,\eta$. With $H$ for 300 K and $L$ for 10 K,

$$R\equiv\frac{I_H}{I_L}=\frac{c_H a_H}{c_L a_L}\,\frac{\eta_H}{\eta_L}.$$

Take the optical factors as equal for now. Then $R=\eta_H/\eta_L$. Since $\eta_L\le 1$, the ratio is an upper bound on $\eta_H$, and it equals $\eta_H$ if and only if $\eta_L=1$ (for $\eta_H>0$).

### The rate model

The well holds a fixed electron density $N$, and the pump adds a much smaller density $p$ of holes. Each hole recombines radiatively at rate $k_r$ or is lost at rate $k_n$:

$$\frac{dp}{dt}=a-(k_r+k_n)p ,$$

where $a$ is now taken per unit area. In steady state $p=a/(k_r+k_n)$. The photon rate is $k_rp$, so

$$\eta=\frac{k_rp}{a}=\frac{k_r}{k_r+k_n},\qquad \tau=\frac{1}{k_r+k_n},$$

where $\tau$ is the decay time after a weak pulse. For the loss I take

$$k_n(T)=k_0+k_1e^{-E_a/kT}.$$

The second term freezes out. The first does not; it stands for capture or tunnelling into defects without a thermal barrier.

### The radiative rate

The radiative rate can be calculated, so it need not be adjusted to make the argument work. I use Gaussian units, with $m$ the free-electron mass and $n_r$ the refractive index.

Consider a hole whose partner electron state, at the same in-plane wave vector, is filled. The coupling to light is $(e/mc)\,\mathbf A\cdot\mathbf p$, where $c$ in this section is the speed of light. One photon mode in volume $V$ has vector-potential amplitude $\sqrt{2\pi\hbar c^2/(n_r^2\omega V)}$. The number of modes per unit energy and solid angle, for one polarization, is $Vn_r^3\omega^2/[(2\pi c)^3\hbar]$. The golden rule gives the rate per solid angle:

$$\frac{2\pi}{\hbar}\,\frac{e^2}{m^2c^2}\,\frac{2\pi\hbar c^2}{n_r^2\omega}\,\frac{n_r^3\omega^2}{8\pi^3c^3\hbar}\sum_{\rm pol}|\boldsymbol\epsilon\cdot\mathbf p|^2
=\frac{n_re^2\omega}{2\pi m^2\hbar c^3}\sum_{\rm pol}|\boldsymbol\epsilon\cdot\mathbf p|^2 .$$

The polarization sum is $|\mathbf p|^2$ minus the squared component along the photon direction. That component averages to $|\mathbf p|^2/3$ over all directions, so the integral over solid angle is $4\pi\cdot\tfrac23|\mathbf p|^2=\tfrac{8\pi}{3}|\mathbf p|^2$.

Let $P=|\langle S|p_x|X\rangle|$ be the band matrix element and $E_p=2P^2/m$. A heavy hole, with orbital part $(X+iY)/\sqrt2$, has $|\mathbf p|^2=P^2/2+P^2/2=P^2=mE_p/2$. Therefore

$$A=\frac{4n_re^2\omega}{3m^2\hbar c^3}\,\frac{mE_p}{2}=\frac{2n_re^2\omega E_p}{3m\hbar c^3}.$$

The overlap of the electron and hole envelopes has been set to one.

The partner state is not always filled. At a given wave vector the electron energy is $m_h/m_e$ times the hole energy, for parabolic bands with in-plane masses $m_e$ and $m_h$. The density of states in two dimensions is constant, so the scaled energy $y$ (hole energy over $kT$) of a dilute thermal hole has probability density $e^{-y}$. Averaging the Fermi function gives $k_r=AF(T)$ with

$$F(T)=\int_0^\infty\frac{e^{-y}\,dy}{1+\exp(y\,m_h/m_e-\zeta)} ,$$

where $\zeta$ is the electron chemical potential, measured from the subband edge, over $kT$. It follows from the electron density:

$$N=\frac{m_ekT}{\pi\hbar^2}\int_0^\infty\frac{dx}{1+e^{x-\zeta}}=\frac{m_ekT}{\pi\hbar^2}\ln(1+e^\zeta),$$

so $e^\zeta=e^{E_F/kT}-1$ with $E_F=\pi\hbar^2N/m_e$.

There are two limits. As $T\to0$ the holes gather at the band edge, where the electron states are full, and $F\to1$. In a hot, dilute gas $e^\zeta\simeq E_F/kT\ll1$, the Fermi function becomes $e^{\zeta-ym_h/m_e}$, and

$$F\simeq\frac{E_F}{kT}\,\frac{1}{1+m_h/m_e}=\frac{\pi\hbar^2N}{(m_e+m_h)kT}.$$

Heating thus lowers the radiative rate even if no new loss channel opens.

### The counter-example in numbers

The well is 8 nm wide with $N=5\times10^{11}$ cm$^{-2}$. Rough GaAs values are $m_e=0.067m$, $m_h=0.20m$, $n_r=3.6$ and $E_p=25$ eV. The calculated band-edge photon energy at 10 K is 1.575 eV (787 nm), with equal masses in well and barrier and no many-body shrinkage of the gap; heavier barrier masses alone lower it by about 4 meV. These inputs give $A=2.05$ ns$^{-1}$ and $E_F=17.9$ meV. The filling is $F=0.999$ at 10 K and $0.164$ at 300 K; the dilute formula would give 0.173. Hence

$$k_r(L)=2.048\ \text{ns}^{-1},\qquad k_r(H)=0.337\ \text{ns}^{-1}.$$

The loss parameters are round model values: $k_1=60$ ns$^{-1}$ and $E_a=60$ meV, which give a thermal loss of 5.891 ns$^{-1}$ at 300 K and a negligible one at 10 K. Well 1 has $k_0=2$ ns$^{-1}$; well 2 has $k_0=0$. For well 1,

$$\eta_L=\frac{2.048}{2.048+2.000}=0.506,\qquad
\eta_H=\frac{0.337}{0.337+2.000+5.891}=0.041,$$

$$R=\frac{0.0410}{0.5059}=0.081.$$

For well 2, $\eta_L=1$ to the digits used here, and

$$R=\eta_H=\frac{0.337}{0.337+5.891}=0.054.$$

These are your two ratios. Well 1 has the higher ratio, 8.1% against 5.4%, and the lower efficiency, 4.1% against 5.4%. A count of one million simulated pairs at each temperature, each ended by whichever random decay came first, gave $R=0.0812$ for well 1 and $0.0539$ for well 2.

The overstatement for well 1 follows from dividing $R=\eta_H/\eta_L$ by $\eta_H$:

$$\frac{R}{\eta_H}=\frac1{\eta_L}=1+\frac{k_0}{k_r(L)}=1+\frac{2.000}{2.048}=1.98 .$$

What matters is the residual loss relative to the cold radiative rate, not its size relative to the larger loss at 300 K.

### Why the ranking reverses

Write $u=k_r(H)$, $v=k_r(L)$ and $h=k_1e^{-E_a/kT_H}$, and neglect the thermal loss at 10 K. Then

$$\eta_H=\frac{u}{u+h+k_0},\qquad R=\frac uv\,\frac{v+k_0}{u+h+k_0}.$$

Adding $k_0$ lowers $\eta_H$. For the ratio, the quotient rule gives

$$\frac{dR}{dk_0}=\frac uv\,\frac{(u+h+k_0)-(v+k_0)}{(u+h+k_0)^2}
=\frac uv\,\frac{u+h-v}{(u+h+k_0)^2}.$$

With $u$, $v$ and $h$ held fixed, residual loss therefore raises the ratio whenever $u+h>v$. In words, the total decay rate at 300 K without $k_0$ must exceed the cold radiative rate. Here $6.23>2.05$ ns$^{-1}$. The same $k_0$ then removes a larger fraction of the light at 10 K than at 300 K. If $u+h<v$, the ratio falls as $k_0$ grows and this reversal does not occur, but $R$ still overstates $\eta_H$.

| $k_0$ (ns$^{-1}$) | $\eta_L$ | $\eta_H$ | $R$ |
|---:|---:|---:|---:|
| 0 | 1.000 | 0.054 | 0.054 |
| 1 | 0.672 | 0.047 | 0.069 |
| 2 | 0.506 | 0.041 | 0.081 |
| 5 | 0.291 | 0.030 | 0.103 |
| 20 | 0.093 | 0.013 | 0.138 |

As $k_0\to\infty$, $\eta_H\to0$, while $R\to u/v=0.165$. In this limit the ratio has lost all information about efficiency and reports how the radiative rate changes with temperature.

### What the plateau and the power law show

A plateau shows that $\eta$ is constant, not that it is one. In well 1 the intensity falls by 1.8% between 10 and 20 K, although about half of the pairs are lost without light throughout that range. The loss $k_0$ is constant by assumption, and $k_r$ falls only from 2.05 to 1.97 ns$^{-1}$ because most holes still face filled electron states. The 1.8% belongs to the parabolic hole band; in the Luttinger model described below $k_r$ falls from 1.99 to 1.75 ns$^{-1}$ and the intensity by about 7%.

The power law has the same weakness. If $\eta$ does not depend on pump power, $I=ca\eta$ is linear in $a$ for any value of $\eta$. When the photo-carriers are included in the electron density, the logarithmic slope of well 1 at 10 K, between 1 and 100 W/cm$^2$, is 1.00000 as printed, at an efficiency of 0.51. With an assumed absorption of 1% per heavy-hole step (a generous value; the $E_p$ and masses above give about 0.5%), the hole density at 10 W/cm$^2$ is about $1.2\times10^8$ cm$^{-2}$, far below $N$, so each hole sees an almost unchanged electron density. This slope holds the carriers at 10 K. A pump about 0.1 eV above the band edge heats them: a rough balance against phonon emission gives 13 to 30 K at 100 W/cm$^2$ and a slope between 0.986 and 0.9995, still close to linear.

An undoped well in which free electrons and holes meet is different. With equal densities $n$, radiative rate $Bn^2$ and linear loss $k_nn$, weak pumping gives $n\simeq a/k_n$ and emission $Ba^2/k_n^2$. The slope is then 2 where loss dominates, so the power law does carry information. This needs free carriers, as at 300 K. At 10 K the pairs in an undoped well bind into excitons, by about 9 meV at this width, and exciton emission is linear in the density: in chemical equilibrium the slope is close to 1 even where loss dominates, and it lies between 1 and 2 if the loss outruns exciton formation. That information disappears when the radiative rate is itself linear in the photo-carrier density, as it is here.

### Lifetimes fix the scale only if a loss law is assumed

Suppose you also measure $\tau(T)$, and let $R(T)=I(T)/I(L)$. Choose any number $s$ with $0<s\le1/\max R(T)$ and set

$$\eta=sR,\qquad k_r=\frac{sR}{\tau},\qquad k_n=\frac{1-sR}{\tau}.$$

Both rates are non-negative, their sum is $1/\tau$, and the relative intensities are correct. The response to a weak pump of any time dependence is also the same: $p(t)$ depends on $\tau$ alone, and the detected light is proportional to $c\,s\,(R/\tau)\,p(t)$. A change of $s$ is absorbed by the unknown detection factor $c$. Setting $\eta_L=1$ selects $s=1$ from this family.

For well 1 the true value is $s=0.506$. Its twin with $s=1$ fits the same data with these rates:

| $T$ (K) | $\tau$ (ns) | true $k_r$, $k_n$ (ns$^{-1}$) | twin $k_r$, $k_n$ (ns$^{-1}$) |
|---:|---:|---:|---:|
| 10 | 0.247 | 2.05, 2.00 | 4.05, 0.00 |
| 100 | 0.339 | 0.89, 2.06 | 1.77, 1.18 |
| 300 | 0.122 | 0.34, 7.89 | 0.67, 7.56 |

The twin looks like a well whose loss vanishes on cooling, and the relative data alone cannot tell it from the true well. An assumed loss law can. Since $1/\tau=sR/\tau+k_n$, a fit with $k_n=k_0+k_1e^{-E_a/kT}$ returns $s=0.506$, to about $\pm0.02$ for data every 10 K with 2% noise. That result is only as good as the assumed law: $s=1$ with no constant term and two activated losses, of about 6 and 61 meV, matches $1/\tau$ to 0.3%.

If the allowed loss may have any temperature dependence, the failure can be complete. Let $k_n(T)=(1/s-1)k_r(T)$. Then $\eta=s$ at every temperature and $R=1$, whether $s$ is 0.9 or 0.01. This is a special construction, but it shows that even a ratio of 100% proves nothing without a further assumption.

### What would settle it

One absolute efficiency, at any temperature $T_0$, fixes the scale through $\eta(T)=\eta(T_0)I(T)/I(T_0)$, provided the optical factors are equal or corrected. An absolute count of emitted photons per absorbed photon gives an external yield; the escape probability is still needed to obtain the internal one.

An independently known radiative rate also works, through $\eta=k_r\tau$. For well 1 at 10 K this is $2.048\times0.2471=0.506$. The rate must be known well, however. The twin's cold rate is 1.98 times the true one, so an uncertainty of a factor of two in the calculated rate would leave the two cases unresolved.

### How far a real well departs from the model

The width and doping are realistic for a GaAs well. The single parabolic hole mass is reasonable at 10 K but too light at 300 K, as discussed below. The losses are not those of a good well: they were chosen strong, as for a well damaged or placed close to a surface, and the lifetime of 0.12 ns at 300 K reflects that. A smaller $k_0/k_r(L)$ gives a proportionally smaller excess of $R/\eta_H$ over one.

The assumption that fails most clearly is that of equal optical factors. Three effects matter for these numbers; some act on the optical factors, others on $k_r$ itself.

- **Hole subbands.** If every hole subband is given the same parabolic in-plane mass $0.20m$, about 19% of the holes at 300 K sit in subbands treated as dark. Light holes emit at the same total rate as heavy holes but send one third as much along the normal, which lowers the collected share by a factor 0.79. Together these give well 1 $\eta_H=0.034$ and $R=0.052$, and well 2 $\eta_H=0.044$ and $R=0.035$. The ranking is still reversed. For well 2 the ratio is now below the efficiency, so the upper bound has failed as well. Real hole subbands are strongly nonparabolic, and this changes the 300 K values more. A four-band Luttinger model of the same well ($\gamma_1,\gamma_2,\gamma_3=6.98,\,2.06,\,2.93$, axial approximation) gives the lowest subband a thermal mass of $0.18m$ at 10 K but $0.54m$ at 300 K, and $k_r=1.99$ and about $0.11$ ns$^{-1}$. With the same losses and a collection factor of 0.74, well 1 has $\eta_H=0.013$ and $R=0.020$, and well 2 has $\eta_H=0.018$ and $R=0.013$; the last digit of the 300 K values is uncertain by about one unit. The reversal remains, but the one-subband parabolic model gives a 300 K rate and efficiencies about three times too high and ratios about four times too high.
- **Pump absorption.** The gap shrinks from 1.519 to 1.423 eV on heating. With a fixed pump at 1.68 eV, a further absorption step opens, and a simple step count gives 1.75 times as many pairs at 300 K. The count is marginal: with barrier masses the next light-hole step lies only about 10 meV above the pump, and if it opens the factor is 2.0. If equal incident power is mistaken for equal absorbed power, the ratio of well 1, with the hole-subband corrections above included, rises from 0.052 to 0.091, or 2.7 times its efficiency of 0.034.
- **Electron-hole attraction.** The strictly two-dimensional exciton binding limit is 16 meV; a variational estimate for the undoped 8 nm well gives about 9 meV, and static screening by the electron gas lowers it below 1 meV. The effect on the radiative rate is not calculated here. As a test of sensitivity, doubling the cold rate at fixed $k_0$ raises $\eta_L$ of well 1 to 0.67 and lowers $R$ to 0.061, still above both its efficiency of 0.041 and the 0.054 of well 2. The reversal would end at an enhancement of about three, where $v$ reaches $u+h$.

Smaller corrections come from carriers that stay at 30 K in a 10 K lattice ($R=0.086$), from holes in 40 nm of barrier (about 4% of those in the lowest heavy-hole subband), and from measuring emitted power instead of photon number (about 4% lower $R$ with the mean emitted photon energy; band-edge energies alone would give 6%). The space charge of the electrons bends the bands, with fields up to 70 kV/cm for one-sided doping; the squared envelope overlap is then 0.97 for symmetric and 0.93 for one-sided doping instead of one, and $R$ of well 1 becomes 0.080 or 0.078. The estimated Auger rate, 0.004 ns$^{-1}$, is negligible here. I have left out reabsorption of emitted photons and the change of the optical modes near a surface, and $A$ is held at its 10 K value.

For your two wells, then, the ratios alone do not decide the ranking. Measure the absorbed power at both temperatures, correct for collection, and obtain one absolute yield for each well. The values used here, with the remaining temperatures, are in the numerical output below.

## Values computed for the example and the checks

```
Well 8 nm; depths e/h 240/140 meV
In-plane masses e/h 0.067/0.2 m; z masses hh/lh 0.35/0.09 m
N 5.0e+11 cm^-2; index 3.6; E_p 25.0 eV; eps 12.9
Losses: k0 2.0 /ns; k1 60.0 /ns; Ea 60 meV
Electron levels (meV): [ 44.9 165.8]
Heavy-hole levels (meV): [11.2 44.1 95.3]
Light-hole levels (meV): [ 30.9 110.7]
Gap 10 K / 300 K: 1.519 / 1.423 eV
Photon energy 10 K: 1.575 eV = 787 nm
A 2.050 /ns; 1/A 0.488 ns; E_F 17.86 meV
Filling F 10 K / 300 K: 0.9988 / 0.1645
Dilute-law F at 300 K: 0.1734
Thermal loss at 300 K: 5.891 /ns
T(K) k_r k_n(/ns) tau(ns) eta R | twin k_r k_n(/ns)
  10 2.048 2.000 0.2471 0.5059 1.0000 | 4.048 0.000
  20 1.973 2.000 0.2517 0.4966 0.9816 | 3.900 0.073
  50 1.444 2.000 0.2904 0.4193 0.8288 | 2.854 0.590
 100 0.893 2.057 0.3390 0.3028 0.5986 | 1.766 1.184
 200 0.491 3.846 0.2306 0.1133 0.2239 | 0.971 3.366
 300 0.337 7.891 0.1215 0.0410 0.0810 | 0.666 7.562
Well: eta(10 K), eta(300 K), R
lossy: 0.5059 0.0410 0.0810
clean: 1.0000 0.0541 0.0541
Overstatement R/eta(300 K), lossy: 1.977
Random-clock count, lossy: [0.5052 0.041  0.0812]
Random-clock count, clean: [1.     0.0539 0.0539]
Ranking test: k_r(H)+thermal 6.228 > k_r(L) 2.048 /ns
k0 (/ns): eta(10 K), eta(300 K), R
   0: 1.0000 0.0541 0.0541
   1: 0.6719 0.0466 0.0694
   2: 0.5059 0.0410 0.0810
   5: 0.2905 0.0300 0.1033
  20: 0.0929 0.0129 0.1384
Limit of R for very large k0: 0.1646
Pump 1.68 eV, 10 W/cm2; absorption 0.01 per hh step
Power-law slope (1-100 W/cm2) 10/300 K: 1.00000 / 1.00041
Hole density 10/300 K: 1.22e+08 / 1.05e+08 cm^-2
NEGLECTED EFFECTS
Bright-hole share 0.812; normal collection factor 0.788
With both, lossy: eta(300 K) 0.0335, R 0.0522
With both, clean: eta(300 K) 0.0444, R 0.0350
Absorbed pump 300 K / 10 K from open steps: 1.750
All three, lossy: R 0.0914
2D exciton binding limit: 16.4 meV
Cold k_r doubled, lossy: eta(10 K) 0.6719, R 0.0610
Cold k_r doubled, clean: R 0.0541
Carriers at 30 K: eta(cold) 0.4745, R 0.0864
Barrier/well hole ratio, 300 K, 40 nm: 0.0377
Second electron subband Boltzmann factor, 300 K: 0.0093
Auger rate for C=1e-29 cm^6/s: 0.00391 /ns
Hole degeneracy parameter at 10 K: 0.00170
Power-for-photon-count factor in R: 0.9389
```
